Traceless Cartesian multipoles and spherical multipole moments

STUDENT: I have two lists for the same charge distribution: a Cartesian quadrupole tensor with nine entries and a spherical set with five. How can both describe the same thing?

LECTURER: Start from the premises. Point charges q_a sit at positions r_a, with r_a = |r_a| and unit vector n_a = r_a/r_a. All charges are real and finite in number. L stands for the index string i1 i2 … il, each index running over x, y, z, and repeated indices are summed. So n_L means the product n_i1 n_i2 … n_il. The Buckingham moment of rank l is

ξ_L = [(2l−1)!!/l!] Σ_a q_a r_a^l n_a^<L>,   (1)

with (2l−1)!! = 1·3·5…(2l−1) and (−1)!! = 1. The symbol n^<L> is the symmetric traceless part of n_L: a real symmetric tensor that equals n_L plus terms containing at least one Kronecker delta, and that vanishes when any two of its indices are contracted. For l = 2 I write Θ_ij for ξ_ij.

The spherical moments are

Q_lm = Σ_a q_a r_a^l C_lm(n_a),  C_lm = √(4π/(2l+1)) Y_lm,   (2)

with the Condon–Shortley phase. For m > 0 the real moments are

Q_lmc = [(−1)^m Q_lm + Q_l,−m]/√2,
Q_lms = [(−1)^m Q_lm − Q_l,−m]/(i√2).   (3)

A charge at the origin has no direction n_a. For l ≥ 1 its factor r_a^l makes its contribution zero; for l = 0 it contributes q_a.

STUDENT: You say "the" traceless part. Who guarantees that there is one, and that there aren't two?

LECTURER: Uniqueness first. Let A_L and B_L both satisfy the definition. Their difference D_L is symmetric and traceless, and n_L has cancelled, so D_L is a sum of terms that each contain a delta. Form D_L D_L and write out the first factor in those terms. Each delta contracts two indices of the second factor, which gives zero. So D_L D_L = 0. This is a sum of squares of real numbers, hence D_L = 0.

For existence, differentiate 1/r. I claim that for r ≠ 0

∂_L (1/r) = (−1)^l (2l−1)!! r_L / r^(2l+1) + terms with a delta.   (4)

For l = 0 this reads 1/r = 1/r. Suppose it holds for l and apply ∂_j. The derivative acting on the power of r gives

∂_j r^−(2l+1) = −(2l+1) r_j r^−(2l+3),

which turns the leading term into (−1)^(l+1) (2l+1)!! r_j r_L / r^(2l+3). The derivative acting on r_L gives deltas, and a term that already has a delta keeps it. So the claim holds for l+1.

STUDENT: That gives the leading term. Where does tracelessness come from?

LECTURER: From Laplace's equation. Derivatives commute, so ∂_L (1/r) is symmetric. Contracting two indices produces ∇²(1/r) under the remaining derivatives, and ∇²(1/r) = 0 for r ≠ 0. Multiply (4) by r^(l+1) and divide by (−1)^l (2l−1)!!. The result has every property in the definition, so by uniqueness

∂_L (1/r) = (−1)^l (2l−1)!! n^<L> / r^(l+1).   (5)

For l = 2 the definition gives n^<ij> = n_i n_j − δ_ij/3, whose trace is 1 − 1 = 0.

STUDENT: Fine, but nothing so far contains a spherical harmonic.

LECTURER: Legendre polynomials supply the link. Take a field point at distance s in the direction of a unit vector N, and a source point at r n with r < s. Expand the inverse distance in powers of r, holding n, N and s fixed. Taylor's theorem gives the coefficient of r^l as n_L/l! times the l-th derivatives with respect to the source position, taken at the origin. The inverse distance depends on the difference of the two positions, so each source derivative equals minus a field derivative:

1/|sN − r n| = Σ_l [(−1)^l/l!] r^l n_L ∂_L (1/s).

Here ∂_L acts on the field position. Insert (5) for that position. The two signs (−1)^l cancel:

1/|sN − r n| = Σ_l [(2l−1)!!/l!] (r^l/s^(l+1)) n_L N^<L>.

The generating function of the Legendre polynomials gives the same quantity as

1/|sN − r n| = Σ_l (r^l/s^(l+1)) P_l(n·N).

Two power series in r that agree near r = 0 have equal coefficients, so

n_L N^<L> = [l!/(2l−1)!!] P_l(n·N).   (6)

STUDENT: The traceless bracket sits on N. In definition (1) it sits on n. You can't just move it.

LECTURER: You can, and here is why. The difference n^<L> − n_L consists of terms with a delta. Contracted with the traceless N^<L>, each such term vanishes. Therefore n^<L> N^<L> = n_L N^<L>. Exchanging the roles of n and N gives n^<L> N^<L> = n^<L> N_L. All three contractions agree:

n^<L> N_L = n_L N^<L> = n^<L> N^<L> = [l!/(2l−1)!!] P_l(n·N).   (7)

Now contract (1) with N_L. The prefactor in (1) cancels the one in (7):

ξ_L N_L = Σ_a q_a r_a^l P_l(n_a·N).   (8)

STUDENT: So the strange factor (2l−1)!!/l! was chosen to make this clean?

LECTURER: Its consequence is that (8) has no prefactor. Choose N along z. Then N_L has the single nonzero component with all indices z, and n_a·N = cos θ_a. Since C_l0 = P_l(cos θ), equation (8) becomes

ξ_zz…z = Σ_a q_a r_a^l P_l(cos θ_a) = Q_l0.   (9)

That is the first result, for every l.

STUDENT: One component per rank. A rank-2 tensor has more than Θ_zz. Does the spherical set know the rest?

LECTURER: It does. The addition theorem for spherical harmonics reads, for unit vectors n and N,

P_l(n·N) = Σ_m C_lm(n) C_lm(N)*,  m = −l, …, l.   (10)

Insert it in (8) and collect the sum over charges:

ξ_L N_L = Σ_m Q_lm C_lm(N)*.   (11)

The right side needs nothing but the Q_lm. The left side, known for every direction N, fixes the whole tensor. To see this, multiply by k^l and set k = kN. Then ξ_L k_L is a homogeneous polynomial in k_x, k_y, k_z, and differentiating it l times and dividing by l! returns the components of the symmetric tensor ξ_L.

STUDENT: I'd rather see the quadrupole written out than differentiate polynomials.

LECTURER: Then use l = 2 directly. The prefactor in (1) is 3/2, so

Θ_ij = Σ_a q_a (3 r_i r_j − r² δ_ij)/2,   (12)

where the coordinates on the right belong to charge a. The harmonics are

r² C_20 = (3z² − r²)/2,
r² C_2,±1 = ∓√(3/2) z(x ± iy),
r² C_2,±2 = √(3/8) (x ± iy)².

Put m = 2 into (3). In the cosine combination the imaginary parts cancel:

Q_22c = √(3/8) Σ_a q_a · 2(x² − y²)/√2 = (√3/2) Σ_a q_a (x² − y²).

In the sine combination the real parts cancel, and (x + iy)² − (x − iy)² = 4ixy:

Q_22s = √(3/8) Σ_a q_a · 4ixy/(i√2) = √3 Σ_a q_a xy.

From (12), the r² terms drop out of Θ_xx − Θ_yy, and Θ_xy has no delta:

Θ_xx − Θ_yy = (3/2) Σ_a q_a (x² − y²) = √3 Q_22c,   (13)
Θ_xy = (3/2) Σ_a q_a xy = (√3/2) Q_22s.   (14)

STUDENT: Why √3 in one and √3/2 in the other? It looks like a slip.

LECTURER: The difference Θ_xx − Θ_yy contains two components. Use the zero trace, Θ_xx + Θ_yy = −Θ_zz = −Q_20, and solve with (13):

Θ_xx = −Q_20/2 + (√3/2) Q_22c,
Θ_yy = −Q_20/2 − (√3/2) Q_22c.   (15)

Each single component now carries √3/2, as Θ_xy does. The case m = 1 goes the same way. The factor (−1)^m in (3) removes the Condon–Shortley sign, giving Q_21c = √3 Σ_a q_a xz and Q_21s = √3 Σ_a q_a yz. Hence

Θ_xz = (√3/2) Q_21c,  Θ_yz = (√3/2) Q_21s.   (16)

Your nine entries are therefore fixed by five numbers: symmetry leaves six, and the zero trace removes one more.

STUDENT: Then the squares should match too. Both lists carry the same information, so the sum of the squares of all Θ entries must equal Σ_m |Q_2m|².

LECTURER: Same information doesn't imply the same normalisation. Compute both sums for general l. From (2) and (10), with real charges,

Σ_m |Q_lm|² = Σ_a Σ_b q_a q_b r_a^l r_b^l Σ_m C_lm(n_a) C_lm(n_b)*
= Σ_a Σ_b q_a q_b r_a^l r_b^l P_l(n_a·n_b).   (17)

From (1), the Cartesian square has the prefactor twice:

ξ_L ξ_L = [(2l−1)!!/l!]² Σ_a Σ_b q_a q_b r_a^l r_b^l n_a^<L> n_b^<L>.

Equation (7) replaces the contraction by [l!/(2l−1)!!] P_l(n_a·n_b), which cancels one of the two prefactors:

ξ_L ξ_L = [(2l−1)!!/l!] Σ_a Σ_b q_a q_b r_a^l r_b^l P_l(n_a·n_b).   (18)

Compare (17) with (18):

Σ_m |Q_lm|² = [l!/(2l−1)!!] ξ_L ξ_L.   (19)

For l = 2 the factor is 2/3.

STUDENT: Can I check that 2/3 without double sums?

LECTURER: Square the components in (9), (15) and (16). The diagonal entries give

Θ_xx² + Θ_yy² + Θ_zz² = Q_20²/2 + (3/2) Q_22c² + Q_20² = (3/2)(Q_20² + Q_22c²).

Each off-diagonal entry occurs twice in Θ_ij Θ_ij, so together they give

2 · (3/4)(Q_22s² + Q_21c² + Q_21s²) = (3/2)(Q_22s² + Q_21c² + Q_21s²).

The total is 3/2 times the sum of the five squares.

STUDENT: Those are squares of the real moments. Equation (19) has the complex ones.

LECTURER: The sums are equal. For any complex A and B, |A + B|² + |A − B|² = 2|A|² + 2|B|². With A = (−1)^m Q_lm and B = Q_l,−m, definition (3) gives

Q_lmc² + Q_lms² = |Q_lm|² + |Q_l,−m|².

The left side needs no modulus signs, because real charges give Q_l,−m = (−1)^m Q_lm*, which makes both combinations real.

STUDENT: My other notes define the quadrupole as Σ_a q_a (3 r_i r_j − r² δ_ij), without the half. Does all this survive?

LECTURER: With changed factors. That tensor is 2Θ_ij, so its zz component is 2Q_20, and its square is four times as large. The factor in (19) for l = 2 then becomes 1/6. The relations as written belong to convention (1).

STUDENT: Let's put numbers in. Take CO₂.

LECTURER: Take one CO₂ molecule in the process gas of a plasma chamber, with x, y, z fixed to the chamber. I replace it by a model: three point charges on a line, +2q for carbon at the origin and −q for each oxygen at distance d on either side. The assumed parameters are q = 0.3 e, where e is the elementary charge, and d = 1.2 Å. The numbers that follow belong to this model. Let the molecular axis point along the unit vector u = (1, 2, 2)/3.

STUDENT: You put the origin on carbon. If I put it elsewhere, does the quadrupole change?

LECTURER: Shift the origin by h, so that each r_a becomes r_a − h. Then

Σ_a q_a (r_i − h_i)(r_j − h_j) = Σ_a q_a r_i r_j − h_i p_j − p_i h_j + h_i h_j Q,

with total charge Q = Σ_a q_a and dipole p = Σ_a q_a r_a. Here Q = 2q − q − q = 0, and p = −q d u + q d u = 0. The second moments stay the same, and so does Θ_ij, which (12) builds from them.

Now the tensor. Both oxygen charges contribute equally, since r_i r_j doesn't change when r changes sign. From (12),

Θ_ij = Θ (3 u_i u_j − δ_ij)/2,  Θ = −2q d².   (20)

Θ is the component along the molecular axis, because u_i u_j Θ_ij = Θ. Its value is

Θ = −0.864 e Å² = −1.38 × 10⁻³⁹ C m².

Inserting u gives, in e Å²:

Θ_xx = −Θ/3 = 0.288
Θ_yy = Θ/6 = −0.144
Θ_zz = Θ/6 = −0.144
Θ_xy = Θ/3 = −0.288
Θ_xz = Θ/3 = −0.288
Θ_yz = 2Θ/3 = −0.576

STUDENT: And the spherical moments, computed from the harmonics rather than from this table?

LECTURER: Sum the charges in (2) with the polar angles of u and −u, then combine with (3). In e Å²:

Q_20 = −0.144
Q_21c = −0.333
Q_21s = −0.665
Q_22c = 0.249
Q_22s = −0.333

Check the relations one at a time. Q_20 equals Θ_zz. The product √3 Q_22c is 0.432 e Å², and Θ_xx − Θ_yy is 0.432 e Å². The product (√3/2) Q_22s is −0.288 e Å², which is Θ_xy.

STUDENT: And the squares, where I went wrong?

LECTURER: The sum of all nine squared entries is Θ_ij Θ_ij = 1.12 e² Å⁴. The spherical sum is Σ_m |Q_2m|² = 0.746 e² Å⁴. Two thirds of the first is 0.746 e² Å⁴, equal to the second. Both equal Θ² for this molecule: with u_i u_i = 1, equation (20) gives Θ_ij Θ_ij = Θ² (9 − 6 + 3)/4 = (3/2) Θ², and the factor 2/3 returns Θ². The direction u has dropped out, so in this model the spherical sum gives |Θ| = 0.864 e Å² for every orientation of the molecule in the chamber.